# Volume, area and edge energies of relaxed Ge pyramids on Si(001): a program that tests the result

```python
# Result under test: the relaxed elastic energy of similar Ge pyramids on wetted
# Si(001) follows E = eV*B^3/6 + eA*B^2 + eL*B, after removal of a cell error
# taken to scale as (island volume)^2 / (cell side)^3, which holds only roughly.
# B: equimolar base length (nm); h: pyramid size in quarter lattice constants;
# side: lateral cell in Si lattice constants; n_sub: Si monolayers; energies in eV.
# alpha, beta: Keating bond and angle constants; species 0 = Si, 1 = Ge.
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize, minimize_scalar

GPA = 1e-18 / const.e                 # one GPa in eV/nm^3, one N/m in eV/nm^2
LATTICE = np.array([0.5431, 0.5658])  # nm, rough typical values
C11 = np.array([166.0, 129.0])        # GPa, rough typical values
C12 = np.array([64.0, 48.0])
C44_GE_TYPICAL = 67.0
ALPHA = LATTICE * (C11 + 3 * C12) / 4 * GPA
BETA = LATTICE * (C11 - C12) / 4 * GPA
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
WET = 3

# Biaxially strained Ge film: closed-form normal stretch and energy per atom
F2 = (LATTICE[0] / LATTICE[1]) ** 2
G2 = (ALPHA[1] * (3 - 2 * F2) + BETA[1] * (1 + 2 * F2)) / (ALPHA[1] + 3 * BETA[1])
film_atom = LATTICE[1] ** 2 / 128 * (
    2 * ALPHA[1] * (2 * F2 + G2 - 3) ** 2
    + BETA[1] * (2 * (G2 - 2 * F2 + 1) ** 2 + 4 * (1 - G2) ** 2))


def build(side, n_sub, n_wet=WET, h=0, bulk=None):
    """Bond network of a slab with a pyramid, or of a periodic bulk cell."""
    periodic = bulk is not None
    period = 4 * side
    z = np.arange(0, 4) if periodic else np.arange(1 - n_wet - n_sub, h + 1)
    X, Y, Z = np.meshgrid(np.arange(period), np.arange(period), z, indexing="ij")
    total = (X + Y + Z) % 4
    even = (X % 2 == 0) & (Y % 2 == 0) & (Z % 2 == 0) & (total == 0)
    odd = (X % 2 == 1) & (Y % 2 == 1) & (Z % 2 == 1) & (total == 3)
    xc = (X + period // 2) % period - period // 2
    yc = (Y + period // 2) % period - period // 2
    inside = (Z <= 0) | (np.maximum(abs(xc), abs(yc)) + Z <= h)
    if periodic:
        inside[:] = True
    filled = (even | odd) & inside
    n = int(filled.sum())
    index = np.full(filled.shape, -1)
    index[filled] = np.arange(n)
    sx, sy, sz = np.nonzero(filled)
    if periodic:
        species = np.full(n, bulk)
    else:
        species = (z[sz] > -n_wet).astype(int)
    a_ref = LATTICE[bulk] if periodic else LATTICE[0]
    start_atoms = np.nonzero(even[filled])[0]
    table = np.full((n, 4), -1)
    first, second, vectors, count = [], [], [], 0
    for slot, v in enumerate(TETRA):
        tz = sz[start_atoms] + v[2]
        if periodic:
            tz = tz % 4
        ok = (tz >= 0) & (tz < len(z))
        partner = index[(sx[start_atoms] + v[0]) % period,
                        (sy[start_atoms] + v[1]) % period,
                        np.clip(tz, 0, len(z) - 1)]
        ok &= partner >= 0
        i, j = start_atoms[ok], partner[ok]
        ids = count + np.arange(len(i))
        table[i, slot] = ids
        table[j, slot] = ids
        first.append(i)
        second.append(j)
        vectors.append(np.tile(v * a_ref / 4, (len(i), 1)))
        count += len(i)
    i, j = np.concatenate(first), np.concatenate(second)
    b1, b2 = [], []
    for s in range(4):
        for t in range(s + 1, 4):
            both = (table[:, s] >= 0) & (table[:, t] >= 0)
            b1.append(table[both, s])
            b2.append(table[both, t])
    b1, b2 = np.concatenate(b1), np.concatenate(b2)
    d = np.sqrt(3) / 8 * (LATTICE[species[i]] + LATTICE[species[j]])
    alpha = (ALPHA[species[i]] + ALPHA[species[j]]) / 2
    beta = (BETA[species[i]] + BETA[species[j]]) / 2
    free = np.arange(n) > 0 if periodic else sz >= 2
    ib = np.arange(count)
    D = sp.csr_matrix((np.concatenate([np.ones(count), -np.ones(count)]),
                       (np.concatenate([ib, ib]), np.concatenate([j, i]))),
                      shape=(count, n))[:, np.nonzero(free)[0]].tocsr()
    c = np.arange(3)
    cols = np.concatenate([(3 * ib[:, None] + c).ravel(),
                           np.hstack([3 * b1[:, None] + c, 3 * b2[:, None] + c]).ravel()])
    ptr = np.concatenate([3 * ib, 3 * count + 6 * np.arange(len(b1) + 1)])
    u0 = np.zeros((n, 3))
    if not periodic:
        stretch = np.sqrt(G2) * LATTICE[1] / LATTICE[0] - 1
        u0[:, 2] = species * stretch * LATTICE[0] / 4 * (z[sz] + n_wet - 0.5)
    return dict(n=n, nb=count, R=np.concatenate(vectors), D=D, DT=D.T.tocsr(),
                D3=sp.kron(D, sp.identity(3), format="csr"), b1=b1, b2=b2, ib=ib,
                d2=d ** 2, dd=d[b1] * d[b2], kb=3 * alpha / (8 * d ** 2),
                ka=3 * (beta[b1] + beta[b2]) / (16 * d[b1] * d[b2]),
                cols=cols, ptr=ptr, u0=u0[free])


def evaluate(m, u):
    """Energy, gradient, bond vectors and bond-space geometric stiffness."""
    r = m["R"] + m["D"] @ u
    b1, b2, ib = m["b1"], m["b2"], m["ib"]
    qb = np.einsum("ij,ij->i", r, r) - m["d2"]
    qa = np.einsum("ij,ij->i", r[b1], r[b2]) + m["dd"] / 3
    energy = float(m["kb"] @ qb ** 2 + m["ka"] @ qa ** 2)
    off = 2 * m["ka"] * qa
    K = sp.csr_matrix((np.concatenate([4 * m["kb"] * qb, off, off]),
                       (np.concatenate([ib, b1, b2]), np.concatenate([ib, b2, b1]))),
                      shape=(m["nb"], m["nb"]))
    return energy, m["DT"] @ (K @ r), r, K


def hessian(m, r, K):
    wb = 2 * np.sqrt(2 * m["kb"])[:, None] * r
    wa = np.sqrt(2 * m["ka"])[:, None] * np.hstack([r[m["b2"]], r[m["b1"]]])
    W = sp.csr_matrix((np.concatenate([wb.ravel(), wa.ravel()]), m["cols"], m["ptr"]),
                      shape=(m["nb"] + len(m["b1"]), 3 * m["nb"]))
    J = W @ m["D3"]
    geometric = sp.kron(m["DT"] @ K @ m["D"], sp.identity(3), format="csr")
    return (J.T.tocsr() @ J + geometric).tocsr()


def conjugate_gradient(H, b, tol):
    inverse = 1 / np.maximum(np.abs(H.diagonal()), 1e-8)
    x, res = np.zeros_like(b), b.copy()
    y = inverse * res
    p, rho = y.copy(), res @ y
    for step in range(3000):
        Hp = H @ p
        curvature = p @ Hp
        if curvature <= 0:
            return x if step else p
        t = rho / curvature
        x += t * p
        res -= t * Hp
        if np.sqrt(res @ res) < tol:
            break
        y = inverse * res
        new = res @ y
        p = y + new / rho * p
        rho = new
    return x


def relax(m, gtol=3e-4):
    u = m["u0"].copy()
    energy, grad, r, K = evaluate(m, u)
    for _ in range(40):
        size = np.linalg.norm(grad)
        if size < gtol:
            return energy
        step = conjugate_gradient(hessian(m, r, K), -grad.ravel(),
                                  max(0.3 * gtol, 0.003 * size)).reshape(-1, 3)
        t = 1.0
        trial = evaluate(m, u + step)
        while trial[0] > energy + 1e-10 and t > 1e-6:
            t /= 2
            trial = evaluate(m, u + t * step)
        u = u + t * step
        energy, grad, r, K = trial
    raise AssertionError("relaxation did not converge")


flat_cache = {}


def island(h, side, n_sub):
    """Relaxed energy of one pyramid above the flat wetted slab, and its atoms."""
    if n_sub not in flat_cache:
        f = build(1, n_sub)
        flat_cache[n_sub] = (relax(f, 1e-8), f["n"], 4 * f["n"] - 2 * f["nb"])
    e_flat, n_flat, broken_flat = flat_cache[n_sub]
    m = build(side, n_sub, h=h)
    broken = 4 * m["n"] - 2 * m["nb"] - side ** 2 * broken_flat
    return relax(m) - side ** 2 * e_flat, m["n"] - side ** 2 * n_flat, broken


# Elastic constants from a strained bulk cell
def bulk_sum(s, strain):
    m = build(1, 0, bulk=s)
    reference, total = m["R"], 0.0
    for sign in (1, -1):
        m["R"] = reference @ (np.eye(3) + sign * strain).T
        total += relax(m, 1e-9)
    return total / LATTICE[s] ** 3 / GPA


eps = 1e-3
shear = np.zeros((3, 3))
shear[1, 2] = shear[2, 1] = eps / 2
c44 = []
for s in (0, 1):
    c11_num = bulk_sum(s, np.diag([eps, 0, 0])) / eps ** 2
    c12_num = bulk_sum(s, np.diag([eps, eps, 0])) / (2 * eps ** 2) - c11_num
    c44_num = bulk_sum(s, shear) / eps ** 2
    c44_law = 4 * ALPHA[s] * BETA[s] / (ALPHA[s] + BETA[s]) / LATTICE[s] / GPA
    assert abs(c11_num / C11[s] - 1) < 1e-3
    assert abs(c12_num / C12[s] - 1) < 1e-3
    assert abs(c44_num / c44_law - 1) < 1e-3
    c44.append(c44_num)

# Gradient and Hessian by finite differences; minimum by a second minimiser
rng = np.random.default_rng(3)
small = build(4, 8, h=4)
u_test = small["u0"] + 0.003 * rng.standard_normal(small["u0"].shape)
direction = rng.standard_normal(u_test.shape)
_, g0, r0, K0 = evaluate(small, u_test)
plus, minus = (evaluate(small, u_test + t * direction) for t in (1e-6, -1e-6))
slope = (plus[0] - minus[0]) / 2e-6
assert abs(slope - np.sum(g0 * direction)) < 1e-5 * np.linalg.norm(g0) * np.linalg.norm(direction)
curve = (plus[1] - minus[1]) / 2e-6
product = (hessian(small, r0, K0) @ direction.ravel()).reshape(-1, 3)
assert np.linalg.norm(curve - product) < 1e-5 * np.linalg.norm(product)


def flat_objective(x):
    energy, grad, _, _ = evaluate(small, x.reshape(-1, 3))
    return energy, grad.ravel()


newton_energy = relax(small)
other = minimize(flat_objective, u_test.ravel(), jac=True, method="L-BFGS-B",
                 options=dict(maxiter=3000, maxfun=4000, ftol=1e-13, gtol=1e-5))
minimiser_gap = abs(other.fun - newton_energy)
assert minimiser_gap < 1e-4

# One more film monolayer must cost the closed-form film energy of two atoms
layer = (relax(build(1, 8, n_wet=9), 1e-8) - relax(build(1, 8, n_wet=8), 1e-8)) / 2
assert abs(layer / film_atom - 1) < 1e-3
omega = LATTICE[1] ** 3 / 8
w_film = film_atom / omega
misfit = LATTICE[1] / LATTICE[0] - 1
strain = LATTICE[0] / LATTICE[1] - 1
w_linear = (C11[1] + C12[1] - 2 * C12[1] ** 2 / C11[1]) * strain ** 2 * GPA

# Family of similar islands in similar cells
sizes = np.array([6, 8, 10, 12, 14])
raw, atoms = [], []
for h in sizes:
    e, n_atoms, broken = island(int(h), int(h), 2 * int(h))
    assert broken == 0
    assert abs(n_atoms - (h + 0.5) ** 3 / 6) < 1.5
    assert 0 < e < n_atoms * film_atom
    raw.append(e)
    atoms.append(n_atoms)
raw, atoms = np.array(raw), np.array(atoms)
base = (sizes + 0.5) * LATTICE[1] / 2

# Substrate depth at fixed lateral cell: a deeper clamp lowers the energy
shallow, deep = island(6, 6, 6)[0], island(6, 6, 24)[0]
assert shallow > raw[0] > deep - 1e-6
assert raw[0] - deep < 0.5 * (shallow - raw[0])
depth_shift = (raw[0] - deep) / deep

# Lateral size: dipole exponent on a small island, depth scaled with the side
lateral = [island(4, s, 2 * s)[0] for s in (6, 8, 10)]
drop_ratio = (lateral[0] - lateral[1]) / (lateral[1] - lateral[2])
exponent = brentq(lambda p: (6 ** -p - 8 ** -p) / (8 ** -p - 10 ** -p) - drop_ratio, 0.3, 12)
assert abs(exponent - 3) < 0.8

# Similarity of the cell error between two islands, then its removal
drop6 = raw[0] - island(6, 9, 18)[0]
drop8 = raw[1] - island(8, 12, 24)[0]
predicted6 = drop8 * (base[0] / base[1]) ** 6 * (8 / 6) ** 3
assert abs(predicted6 / drop6 - 1) < 0.25
error8 = drop8 / (1 - (8 / 12) ** 3)
cell_error = error8 * (base / base[1]) ** 6 * (8 / sizes) ** 3
energy = raw - cell_error

# Singularity at the island foot, from the traction-free wedge determinant
wedge = np.deg2rad(225)


def determinant(lam):
    q = wedge / 2
    return ((lam + 1) * np.sin((lam + 1) * q) * np.cos((lam - 1) * q)
            - (lam - 1) * np.sin((lam - 1) * q) * np.cos((lam + 1) * q))


lam = brentq(determinant, 0.5, 0.95)
assert abs(np.sin(lam * wedge) + lam * np.sin(wedge)) < 1e-9
edge_power = 3 - 2 * lam


def fit(b, e, power=1.0):
    A = np.column_stack([b ** 3 / 6, b ** 2, b ** power])
    return np.linalg.lstsq(A / e[:, None], np.ones(len(e)), rcond=None)[0]


def law(c, b, power=1.0):
    return c[0] * b ** 3 / 6 + c[1] * b ** 2 + c[2] * b ** power


coef = fit(base, energy)
coef_raw = fit(base, raw)
coef_drop = fit(base[1:], energy[1:])
coef_edge = fit(base, energy, edge_power)
held = law(fit(base[:-1], energy[:-1]), base[-1]) / energy[-1] - 1
held_edge = law(fit(base[:-1], energy[:-1], edge_power), base[-1], edge_power) / energy[-1] - 1
held_volume = energy[-2] * (base[-1] / base[-2]) ** 3 / energy[-1] - 1
residual = np.max(np.abs(law(coef, base) / energy - 1))
assert abs(held) < 0.01 and abs(held) < abs(held_volume)
assert 0 < coef[0] < w_film


# Critical island for round surface energies
def critical(gamma_facet, gamma_wet, c):
    area = c[1] + gamma_facet * np.sqrt(2) - gamma_wet
    gain = w_film - c[0]
    b = (2 * area + np.sqrt(4 * area ** 2 + 2 * gain * c[2])) / gain

    def change(x):
        return -gain * x ** 3 / 6 + area * x ** 2 + c[2] * x

    top = minimize_scalar(lambda x: -change(x), bounds=(0.3 * b, 2 * b), method="bounded",
                          options=dict(xatol=1e-7))
    assert abs(top.x / b - 1) < 1e-4
    return b, change(b)


GAMMA_WET, GAMMA_HIGH, GAMMA_LOW = 6.0, 6.0, 5.0
b_high, barrier_high = critical(GAMMA_HIGH, GAMMA_WET, coef)
b_low, barrier_low = critical(GAMMA_LOW, GAMMA_WET, coef)
b_edge, _ = critical(GAMMA_HIGH, GAMMA_WET, coef_drop)
T_GROWTH, EXPANSION_GAP, SURFACE_STRESS = 900.0, 3e-6, 1.0
mixing = const.k * T_GROWTH / const.e * np.log(2)

print(f"lattice constants Si, Ge: {LATTICE[0]:.4f}, {LATTICE[1]:.4f} nm; misfit {100*misfit:.2f} %")
print(f"input C11, C12 Si: {C11[0]:.0f}, {C12[0]:.0f} GPa; Ge: {C11[1]:.0f}, {C12[1]:.0f} GPa")
print(f"alpha, beta Si: {ALPHA[0]/GPA:.2f}, {BETA[0]/GPA:.2f} N/m; Ge: {ALPHA[1]/GPA:.2f}, {BETA[1]/GPA:.2f} N/m")
print(f"predicted C44 Si, Ge: {c44[0]:.1f}, {c44[1]:.1f} GPa")
print(f"Ge C44 error against rough typical {C44_GE_TYPICAL:.0f} GPa: {100*(c44[1]/C44_GE_TYPICAL-1):.1f} %")
print(f"Newton against L-BFGS energy gap: {minimiser_gap:.1e} eV")
print(f"film normal stretch: {np.sqrt(G2):.5f}")
print(f"film energy, closed form and slab: {1e3*film_atom:.3f}, {1e3*layer:.3f} meV/atom")
print(f"film energy density, Keating and linear: {w_film:.4f}, {w_linear:.4f} eV/nm^3")
print(f"wetting layer: {WET} monolayers; excess broken bonds of every pyramid: {broken}")
for k, h in enumerate(sizes):
    print(f"h={h}: B={base[k]:.3f} nm, N={atoms[k]}, cell {h*LATTICE[0]:.2f} nm, "
          f"E cell={raw[k]:.4f} eV, E isolated={energy[k]:.4f} eV, {1e3*energy[k]/atoms[k]:.2f} meV/atom")
print(f"depth test h=6, 6/12/24 Si layers: {shallow:.5f}, {raw[0]:.5f}, {deep:.5f} eV")
print(f"depth shift from 12 to 24 layers: {100*depth_shift:.3f} %")
print("lateral test h=4, sides 6/8/10 cells: " + ", ".join(f"{e:.6f}" for e in lateral) + " eV")
print(f"measured interaction exponent: {exponent:.2f} (dipole law 3)")
print(f"energy drop for 1.5 times wider cell, h=6: {1e3*drop6:.3f} meV; scaled from h=8: {1e3*predicted6:.3f} meV")
print(f"energy drop for 1.5 times wider cell, h=8: {1e3*drop8:.3f} meV; full cell error by dipole law {1e3*error8:.3f} meV")
print(f"cell error by assumed scaling, smallest and largest island: {100*cell_error[0]/energy[0]:.2f}, {100*cell_error[-1]/energy[-1]:.2f} %")
for name, c in (("isolated islands", coef), ("finite cells", coef_raw), ("without smallest", coef_drop)):
    print(f"fit, {name}: eV={c[0]:.4f} eV/nm^3, eA={c[1]:.4f} eV/nm^2, eL={c[2]:.4f} eV/nm")
print(f"largest fit residual: {100*residual:.3f} %")
print(f"wedge exponent lambda: {lam:.4f}; edge-core power of B: {edge_power:.4f}")
print(f"fit with that power: eV={coef_edge[0]:.4f} eV/nm^3, eA={coef_edge[1]:.4f} eV/nm^2, "
      f"third={coef_edge[2]:.4f} eV/nm^p")
print(f"error predicting largest island, three terms: {100*held:.3f} %")
print(f"same with edge-core power: {100*held_edge:.3f} %; volume law alone: {100*held_volume:.2f} %")
print(f"volume energy relative to flat film: {coef[0]/w_film:.3f}")
print(f"elastic gain over flat film: {w_film-coef[0]:.4f} eV/nm^3")
for g, b, e in ((GAMMA_HIGH, b_high, barrier_high), (GAMMA_LOW, b_low, barrier_low)):
    print(f"facet {g:.1f}, wetting surface {GAMMA_WET:.1f} eV/nm^2: "
          f"net surface cost {g*np.sqrt(2)-GAMMA_WET:.3f} eV/nm^2, critical B={b:.2f} nm, barrier={e:.1f} eV")
print(f"critical B, first case, fit without smallest island: {b_edge:.2f} nm")
print(f"approximate base diagonal at which one edge dislocation cancels misfit along it: {LATTICE[0]/np.sqrt(2)/misfit:.2f} nm")
print(f"ideal half-half mixing free energy at {T_GROWTH:.0f} K: {1e3*mixing:.1f} meV/atom")
print(f"thermal mismatch over 600 K relative to misfit (rough): {100*EXPANSION_GAP*600/misfit:.1f} %")
print(f"surface stress {SURFACE_STRESS:.0f} N/m times misfit (rough): {SURFACE_STRESS*GPA*misfit:.3f} eV/nm^2")
print("success")
```

Output:

```
lattice constants Si, Ge: 0.5431, 0.5658 nm; misfit 4.18 %
input C11, C12 Si: 166, 64 GPa; Ge: 129, 48 GPa
alpha, beta Si: 48.61, 13.85 N/m; Ge: 38.62, 11.46 N/m
predicted C44 Si, Ge: 79.4, 62.5 GPa
Ge C44 error against rough typical 67 GPa: -6.8 %
Newton against L-BFGS energy gap: 4.9e-12 eV
film normal stretch: 1.02884
film energy, closed form and slab: 30.860, 30.860 meV/atom
film energy density, Keating and linear: 1.3630, 1.4194 eV/nm^3
wetting layer: 3 monolayers; excess broken bonds of every pyramid: 0
h=6: B=1.839 nm, N=45, cell 3.26 nm, E cell=0.4082 eV, E isolated=0.4032 eV, 8.96 meV/atom
h=8: B=2.405 nm, N=102, cell 4.34 nm, E cell=0.9748 eV, E isolated=0.9642 eV, 9.45 meV/atom
h=10: B=2.970 nm, N=192, cell 5.43 nm, E cell=1.9154 eV, E isolated=1.8960 eV, 9.88 meV/atom
h=12: B=3.536 nm, N=325, cell 6.52 nm, E cell=3.3242 eV, E isolated=3.2924 eV, 10.13 meV/atom
h=14: B=4.102 nm, N=507, cell 7.60 nm, E cell=5.2981 eV, E isolated=5.2493 eV, 10.35 meV/atom
depth test h=6, 6/12/24 Si layers: 0.42376, 0.40824, 0.40658 eV
depth shift from 12 to 24 layers: 0.408 %
lateral test h=4, sides 6/8/10 cells: 0.119637, 0.119335, 0.119226 eV
measured interaction exponent: 2.95 (dipole law 3)
energy drop for 1.5 times wider cell, h=6: 3.266 meV; scaled from h=8: 3.544 meV
energy drop for 1.5 times wider cell, h=8: 7.477 meV; full cell error by dipole law 10.625 meV
cell error by assumed scaling, smallest and largest island: 1.25, 0.93 %
fit, isolated islands: eV=0.5208 eV/nm^3, eA=-0.0472 eV/nm^2, eL=0.0126 eV/nm
fit, finite cells: eV=0.5247 eV/nm^3, eA=-0.0470 eV/nm^2, eL=0.0127 eV/nm
fit, without smallest: eV=0.5211 eV/nm^3, eA=-0.0475 eV/nm^2, eL=0.0130 eV/nm
largest fit residual: 0.012 %
wedge exponent lambda: 0.6736; edge-core power of B: 1.6528
fit with that power: eV=0.5259 eV/nm^3, eA=-0.0652 eV/nm^2, third=0.0287 eV/nm^p
error predicting largest island, three terms: -0.022 %
same with edge-core power: -0.000 %; volume law alone: -2.10 %
volume energy relative to flat film: 0.382
elastic gain over flat film: 0.8421 eV/nm^3
facet 6.0, wetting surface 6.0 eV/nm^2: net surface cost 2.485 eV/nm^2, critical B=11.58 nm, barrier=109.1 eV
facet 5.0, wetting surface 6.0 eV/nm^2: net surface cost 1.071 eV/nm^2, critical B=4.87 nm, barrier=8.1 eV
critical B, first case, fit without smallest island: 11.59 nm
approximate base diagonal at which one edge dislocation cancels misfit along it: 9.19 nm
ideal half-half mixing free energy at 900 K: 53.8 meV/atom
thermal mismatch over 600 K relative to misfit (rough): 4.3 %
surface stress 1 N/m times misfit (rough): 0.261 eV/nm^2
success
```
